# Cubic Irreducible k Points Cannot Be Reused After Uniaxial Strain: test program

```python
"""
Result under test, for a simple cubic nearest-neighbour band without
self-consistency: the cubic irreducible k points and weights, reused after
a small uniaxial strain s along z, give an energy error linear in s:
    error slope = 4 p t (C_z - S/3),   S = C_x + C_y + C_z,
    C_i = sum over the cubic wedge of weight * occupation * cos(theta_i).
For a filled band on a dense mesh the false slope is 24 p t / pi^2.
Symbols: theta_i = k_i a_i (reduced coordinate), a = lattice constant,
t = hopping, p = hopping exponent (t_i = t * stretch_i**-p), kT = smearing.
Energies are free energies per cell in eV, with two spins and one electron.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

A_NM, T_EV, POWER, KT_EV, N_MESH = 0.30, 0.40, 2.0, 0.10, 48
STEP = 1e-3


def full_mesh(n):
    """Odd integers j; the angles are pi*j/n (mesh without the zone centre)."""
    j = np.arange(1 - n, n, 2)
    return np.stack(np.meshgrid(j, j, j, indexing="ij"), -1).reshape(-1, 3)


def reduced_set(points, cubic):
    """Group the points into stars; return representatives and weights."""
    rep = np.abs(points)
    if cubic:
        rep = np.sort(rep, axis=1)[:, ::-1]
    else:
        rep = np.column_stack([rep[:, :2].max(1), rep[:, :2].min(1), rep[:, 2]])
    unique, counts = np.unique(rep, axis=0, return_counts=True)
    return unique, counts / len(points)


def make_sets(n):
    pts = full_mesh(n)
    sets = {"full": (pts, np.full(len(pts), 1 / len(pts))),
            "cubic": reduced_set(pts, True),
            "tetra": reduced_set(pts, False)}
    return {name: (np.cos(np.pi * q / n), w) for name, (q, w) in sets.items()}


def sc_band(cosines, stretch, power=POWER, t_diag=0.0):
    """Simple cubic band; t_diag is an optional face-diagonal hopping."""
    levels = -2 * cosines @ (T_EV * stretch ** -power)
    if t_diag:
        for i, j in ((0, 1), (0, 2), (1, 2)):
            ratio = np.sqrt((stretch[i] ** 2 + stretch[j] ** 2) / 2)
            levels = levels - (4 * t_diag * ratio ** -power
                               * cosines[:, i] * cosines[:, j])
    return levels


def fermi_level(levels, weights, kt):
    return brentq(lambda m: 2 * weights @ expit((m - levels) / kt) - 1,
                  levels.min() - 1, levels.max() + 1, xtol=1e-13)


def free_energy(levels, weights, kt=KT_EV):
    mu = fermi_level(levels, weights, kt)
    return mu - 2 * kt * (weights @ np.logaddexp(0, (mu - levels) / kt))


def uniaxial(s, axis=2):
    stretch = np.ones(3)
    stretch[axis] += s
    return stretch


def slope(kset, axis=2, kt=KT_EV, **band):
    """Central difference of the free energy with respect to strain."""
    c, w = kset
    up, down = (free_energy(sc_band(c, uniaxial(s, axis), **band), w, kt)
                for s in (STEP, -STEP))
    return (up - down) / (2 * STEP)


def error_slope(sets, **options):
    return slope(sets["cubic"], **options) - slope(sets["full"], **options)


sets = make_sets(N_MESH)
print(f"lattice constant a = {A_NM:.2f} nm, hopping t = {T_EV:.2f} eV")
print(f"hopping exponent p = {POWER:.0f}, smearing kT = {KT_EV:.2f} eV")
t_free = const.hbar**2 / (2 * const.m_e * (A_NM * 1e-9)**2) / const.e
print(f"hopping giving the free-electron mass = {t_free:.3f} eV")
print(f"mesh = {N_MESH} x {N_MESH} x {N_MESH}")
for name in sets:
    print(f"points in {name} set = {len(sets[name][1])}")

# Agreement without strain and under a strain that keeps the crystal cubic
for scale in (1.0, 1.02):
    f_ref, f_cub = (free_energy(sc_band(sets[q][0], scale * np.ones(3)),
                                sets[q][1]) for q in ("full", "cubic"))
    assert abs(f_ref - f_cub) < 1e-10

# Energy changes at finite uniaxial strain
print("strain (%): energy change full / rebuilt / reused (meV per cell)")
error_at = {}
for s in (-0.02, -0.01, 0.01, 0.02):
    change = {}
    for name, (c, w) in sets.items():
        change[name] = (free_energy(sc_band(c, uniaxial(s)), w)
                        - free_energy(sc_band(c, uniaxial(0)), w))
    assert abs(change["full"] - change["tetra"]) < 1e-10
    error_at[s] = change["cubic"] - change["full"]
    print(f"  {100*s:+.0f}: {1e3*change['full']:+.3f} / "
          f"{1e3*change['tetra']:+.3f} / {1e3*change['cubic']:+.3f}")

# Slopes: finite differences against the bond-order formula
c, w = sets["cubic"]
levels = sc_band(c, uniaxial(0))
occupation = expit((fermi_level(levels, w, KT_EV) - levels) / KT_EV)
bond = (w * occupation) @ c
bond_sum = bond.sum()
prefactor = 4 * POWER * T_EV
true_slope, reused_slope = slope(sets["full"]), slope(sets["cubic"])
assert abs(true_slope - prefactor * bond_sum / 3) < 2e-4
assert abs(reused_slope - prefactor * bond[2]) < 2e-4
base_error = reused_slope - true_slope
print("wedge sums C_x, C_y, C_z = " + ", ".join(f"{b:.4f}" for b in bond))
print(f"S/3 = {bond_sum/3:.4f}")
print(f"true slope = {true_slope:.4f} eV per unit strain")
print(f"reused slope = {reused_slope:.4f} eV per unit strain")
print(f"error slope = {base_error:.4f} eV per unit strain")
print(f"error at +1 % strain = {1e3*error_at[0.01]:.3f} meV per cell")
print(f"linear estimate at +1 % = {10*base_error:.3f} meV per cell")
gpa = const.e * 1e27 / 1e9
print(f"false stress = {base_error/A_NM**3:.2f} eV/nm^3"
      f" = {base_error/A_NM**3*gpa:.2f} GPa")

# The errors for the three strain axes cancel in their sum
axis_errors = [error_slope(sets, axis=i) for i in range(3)]
assert abs(sum(axis_errors)) < 5e-4 and max(map(abs, axis_errors)) > 0.1
print("error slopes for strain along x, y, z (eV) = "
      + ", ".join(f"{e:+.4f}" for e in axis_errors))

# Volume-conserving strain: true change quadratic, reused change linear
for name, expected in (("full", 2), ("cubic", 1)):
    c, w = sets[name]
    f0, f1, f2 = (free_energy(sc_band(c, np.exp([-s/2, -s/2, s])), w)
                  for s in (0, STEP, 2 * STEP))
    exponent = np.log2(abs((f2 - f0) / (f1 - f0)))
    assert abs(exponent - expected) < 0.05
    print(f"volume-conserving strain, {name} set: exponent = {exponent:.3f}")

# With all representatives in one wedge, mesh refinement keeps the error
mesh_errors = {}
for n in (8, 16, 32, 48):
    mesh_errors[n] = error_slope(make_sets(n))
    print(f"error slope, mesh {n} = {mesh_errors[n]:.4f} eV")
assert abs(mesh_errors[48] - mesh_errors[32]) < 0.03 * abs(mesh_errors[48])
print(f"shift from mesh 32 to 48 = {mesh_errors[48]-mesh_errors[32]:+.5f} eV")

# Filled band: zero true energy, finite false slope
limit = 24 * POWER * T_EV / np.pi**2
filled = {}
for n in (24, 48):
    some = make_sets(n)
    c, w = some["full"]
    assert abs(2 * w @ sc_band(c, uniaxial(0.01))) < 1e-10
    c, w = some["cubic"]
    filled[n] = (w @ sc_band(c, uniaxial(STEP))
                 - w @ sc_band(c, uniaxial(-STEP))) / STEP
    print(f"filled band, false slope, mesh {n} = {filled[n]:.4f} eV")
assert abs(filled[48] - limit) < 0.01 * limit
assert abs(filled[48] - limit) < 0.35 * abs(filled[24] - limit)
print(f"filled band, dense-mesh formula = {limit:.4f} eV")

# A mesh whose only star does not split, and one where some stars do
for n in (2, 4):
    small = make_sets(n)
    n_cubic, n_tetra = len(small["cubic"][1]), len(small["tetra"][1])
    assert (n_cubic == n_tetra) == (n == 2)
    print(f"mesh {n}: cubic points {n_cubic}, tetragonal points {n_tetra}")

# Neglected effects, each sized by its own error slope
kt_room = const.k * 300 / const.e
print(f"error slope at 300 K (kT = {kt_room:.4f} eV) = "
      f"{error_slope(sets, kt=kt_room):.4f} eV")
print(f"error slope, face-diagonal hopping 0.10 eV = "
      f"{error_slope(sets, t_diag=0.10):.4f} eV")
print(f"error slope, hopping exponent 3 = "
      f"{error_slope(sets, power=3.0):.4f} eV")

# Body-centred lattice with the same neighbour distance
M = 24
grid = np.stack(np.meshgrid(*[np.arange(M)] * 3, indexing="ij"), -1)
grid = grid.reshape(-1, 3)
x, y, z = grid.T
wedge = grid[(x >= y) & (y >= z) & (x + y + 1 <= M)]
x, y, z = wedge.T
distinct = 1 + (x != y).astype(int) + (y != z)
images = np.array([0, 1, 3, 6])[distinct]
shared = 1 + sum((u + v + 1 == M).astype(int)
                 for u, v in ((x, y), (x, z), (y, z)))  # zone-face points
bcc_weights = images / shared
bcc_sets = {"full": (grid, np.full(len(grid), 1 / len(grid))),
            "cubic": (wedge, bcc_weights / bcc_weights.sum())}
a_bcc = 2 * A_NM / np.sqrt(3)
t_total = const.hbar**2 / (2 * const.m_e * (a_bcc * 1e-9)**2) / const.e
t_first = t_total / (1 + 0.75)     # inverse-square law for the two shells
t_second = t_total - t_first


def bcc_energy(name, s, second):
    pts, wts = bcc_sets[name]
    angle = 2 * np.pi * (pts + 0.5) / M
    first = t_first * ((2 + (1 + s)**2) / 3) ** (-POWER / 2)
    lev = -8 * first * np.prod(np.cos(angle / 2), axis=1)
    lev = lev - 2 * second * np.cos(angle) @ uniaxial(s) ** -POWER
    return free_energy(lev, wts)


assert abs(bcc_energy("full", 0, t_second)
           - bcc_energy("cubic", 0, t_second)) < 1e-10
nearest_only = bcc_energy("cubic", 0.01, 0) - bcc_energy("full", 0.01, 0)
assert abs(nearest_only) < 1e-10
bcc_slope = {q: (bcc_energy(q, STEP, t_second)
                 - bcc_energy(q, -STEP, t_second)) / (2 * STEP)
             for q in bcc_sets}
bcc_error = bcc_slope["cubic"] - bcc_slope["full"]
assert abs(bcc_error) > 0.05
print(f"bcc: a = {a_bcc:.3f} nm, hoppings = {t_first:.3f}, {t_second:.3f} eV")
print(f"bcc error at +1 %, nearest only = {abs(1e3*nearest_only):.6f} meV")
print(f"bcc error slope, two shells = {bcc_error:.4f} eV per atom")
print("checks complete")
```

Output:

```
lattice constant a = 0.30 nm, hopping t = 0.40 eV
hopping exponent p = 2, smearing kT = 0.10 eV
hopping giving the free-electron mass = 0.423 eV
mesh = 48 x 48 x 48
points in full set = 110592
points in cubic set = 2600
points in tetra set = 7200
strain (%): energy change full / rebuilt / reused (meV per cell)
  -2: -11.024 / -11.024 / -28.466
  -1: -5.388 / -5.388 / -14.012
  +1: +5.152 / +5.152 / +13.588
  +2: +10.081 / +10.081 / +26.769
wedge sums C_x, C_y, C_z = -0.1763, 0.2390, 0.4312
S/3 = 0.1646
true slope = 0.5268 eV per unit strain
reused slope = 1.3797 eV per unit strain
error slope = 0.8529 eV per unit strain
error at +1 % strain = 8.436 meV per cell
linear estimate at +1 % = 8.529 meV per cell
false stress = 31.59 eV/nm^3 = 5.06 GPa
error slopes for strain along x, y, z (eV) = -1.0911, +0.2381, +0.8529
volume-conserving strain, full set: exponent = 1.999
volume-conserving strain, cubic set: exponent = 0.998
error slope, mesh 8 = 0.8224 eV
error slope, mesh 16 = 0.8467 eV
error slope, mesh 32 = 0.8520 eV
error slope, mesh 48 = 0.8529 eV
shift from mesh 32 to 48 = +0.00092 eV
filled band, false slope, mesh 24 = 1.9398 eV
filled band, false slope, mesh 48 = 1.9440 eV
filled band, dense-mesh formula = 1.9454 eV
mesh 2: cubic points 1, tetragonal points 1
mesh 4: cubic points 4, tetragonal points 6
error slope at 300 K (kT = 0.0259 eV) = 0.8495 eV
error slope, face-diagonal hopping 0.10 eV = 0.8821 eV
error slope, hopping exponent 3 = 1.2794 eV
bcc: a = 0.346 nm, hoppings = 0.181, 0.136 eV
bcc error at +1 %, nearest only = 0.000000 meV
bcc error slope, two shells = 0.3499 eV per atom
checks complete
```
